# Oxygen passage through perfect graphene with a 5 eV barrier: a program that tests the result

```python
# Result under test: O2 crosses a perfect graphene sheet, whose lowest crossing
# energy is E_b, at a classical rate per area of at most
#     R = J exp(-E_b/kT),   J = p / sqrt(2 pi m kT),
# and a molecule held against one hexagon crosses at about nu exp(-E_b/kT), if
# the adsorption energy, which it must also overcome, is neglected.
# p: pressure, m: mass of O2, T: temperature, nu: frequency in the surface well.
# Tunnelling through E_b sech^2(z/a) multiplies the rate by at most T/(T - T_c),
# T_c = hbar omega / (2 pi k), omega = sqrt(2 E_b/m)/a, when T > T_c.
# The value of E_b is a model assumption, not a computed barrier for graphene.
# SI units inside the program; energies named *_eV are in eV.
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq

eV, k, hbar = sc.e, sc.k, sc.hbar
T = 300.0
pressure_torr = 760.0
p = pressure_torr * sc.torr
mass_u = 31.998
m = mass_u * sc.atomic_mass
barrier_eV = 5.0
Eb = barrier_eV * eV
kT = k * T
kT_eV = kT / eV
nu = 1.0e12
lattice = 0.246e-9
bond = 0.121e-9
hexagon = np.sqrt(3) / 2 * lattice**2
cm2 = 1e-4
year = sc.year


def flux(temp):
    return p / np.sqrt(2 * np.pi * m * k * temp)


# Impinging flux from the Maxwell distribution
J = flux(T)
mean_out = quad(lambda v: v * np.exp(-v * v / 2) / np.sqrt(2 * np.pi), 0, 40)[0]
J_quadrature = p / kT * np.sqrt(kT / m) * mean_out
assert abs(J_quadrature / J - 1) < 1e-7

# Fraction of the impinging flux whose normal energy exceeds the barrier
boltz = np.exp(-Eb / kT)
vb = mp.sqrt(2 * Eb / kT)
speed_weight = lambda v: v * mp.exp(-v * v / 2)
above = mp.quad(speed_weight, [vb, vb + 0.2, vb + 1, vb + 4])
total = mp.quad(speed_weight, [0, 1, 3, 6, 15])
assert abs(float(above / total) / boltz - 1) < 1e-7

# Classical trajectories over a corrugated barrier (units kT = m = 1):
# the passed fraction of point particles must not exceed the average of exp(-V)
# on the top plane by more than sampling error allows
rng = np.random.default_rng(4)
count = 20000
top, corrugation, dt = 2.0, 1.0, 0.03
x = rng.uniform(0, 2 * np.pi, count)
z = np.full(count, -5.0)
vx = rng.normal(size=count)
vz = np.sqrt(-2 * np.log(1 - rng.random(count)))


def forces(x, z):
    th = np.tanh(z)
    s2 = 1 - th * th
    height = top + corrugation * (1 - np.cos(x))
    return -s2 * corrugation * np.sin(x), 2 * s2 * th * height


fx, fz = forces(x, z)
for _ in range(2000):
    vx += 0.5 * dt * fx
    vz += 0.5 * dt * fz
    x += dt * vx
    z += dt * vz
    fx, fz = forces(x, z)
    vx += 0.5 * dt * fx
    vz += 0.5 * dt * fz
passed = np.mean(z > 0)
xs = np.arange(400) * 2 * np.pi / 400
plane_average = np.mean(np.exp(-top - corrugation * (1 - np.cos(xs))))
sampling_error = np.sqrt(plane_average * (1 - plane_average) / count)
assert passed < plane_average + 4 * sampling_error
assert passed > 0.5 * plane_average
assert plane_average < np.exp(-top)

# Held molecule: full anharmonic well E_b sin^2(pi z/L) against nu exp(-E_b/kT)
held_rate = nu * boltz
L = np.pi * np.sqrt(2 * Eb / m) / (2 * np.pi * nu)
phase = np.arange(8000) / 8000
config = L * np.mean(np.exp(-Eb * np.sin(np.pi * phase)**2 / kT))
held_full = np.sqrt(kT / (2 * np.pi * m)) * boltz / config
assert abs(held_full / held_rate - 1) < 0.01

# Rates for one hexagon and for a sheet
hits_hexagon = J * hexagon
rate_hexagon = hits_hexagon * boltz
rate_cm2 = J * cm2 * boltz
earth_cm2 = 5e18
universe_s = 4e17
earth_count = rate_cm2 * earth_cm2 * universe_s
assert earth_count < 1e-15

# Barrier and temperature at which the bound is one molecule per cm^2 per year
E_one = kT_eV * np.log(J * cm2 * year)
E_root = brentq(lambda E: J * cm2 * year * np.exp(-E / kT_eV) - 1, 1, 4)
assert abs(E_one - E_root) < 1e-6
T_one = brentq(lambda t: np.log(flux(t) * cm2 * year) - Eb / (k * t), 400, 3000)
rate_600 = flux(600.0) * cm2 * np.exp(-Eb / (k * 600.0))

# Tunnelling: action under the sech^2 barrier, formula against quadrature
a = 0.1e-9


def two_action(E):
    return 2 * np.pi * a * (np.sqrt(2 * m * Eb) - np.sqrt(2 * m * E)) / hbar


omega = np.sqrt(2 * Eb / m) / a
Tc = hbar * omega / (2 * np.pi * k)
for ratio in (0.1, 0.5, 0.9):
    turn = np.arccosh(1 / np.sqrt(ratio))
    integrand = lambda s: (np.sqrt(max(1 / np.cosh(turn * np.sin(s))**2 - ratio, 0))
                           * turn * np.cos(s))
    area = quad(integrand, -np.pi / 2, np.pi / 2)[0]
    direct = 2 * a * np.sqrt(2 * m * Eb) / hbar * area
    assert abs(direct / two_action(ratio * Eb) - 1) < 1e-5
    assert two_action(ratio * Eb) > 2 * np.pi * (1 - ratio) * Eb / (hbar * omega)

# Tunnelling: wave equation solved by Numerov steps at the true O2 mass
dE = 0.004
offset = dE * np.arange(-40, 126)
scale = 2 * m * a**2 * eV / hbar**2
h = 0.15 / np.sqrt(scale * (barrier_eV + offset[-1]))
grid = np.arange(7.0, -7.0, -h)
shape = scale * barrier_eV * h * h / np.cosh(grid)**2
e_step = scale * (barrier_eV + offset) * h * h
theta = np.arccos(1 - 0.5 * e_step / (1 + e_step / 12))
previous = np.ones(len(offset), dtype=complex)
current = np.exp(-1j * theta)
for s in shape[1:-1]:
    f = e_step - s
    previous, current = current, (2 - f / (1 + f / 12)) * current - previous
incident = np.abs(current - np.exp(1j * theta) * previous) / (2 * np.sin(theta))
transmission = 1 / incident**2
tunnel_factor = dE / kT_eV * np.sum(np.exp(-offset / kT_eV) * transmission)
tunnel_bound = T / (T - Tc)
sample = 28
wkb_sample = np.exp(-two_action((barrier_eV + offset[sample]) * eV))
assert abs(transmission[sample] / wkb_sample - 1) < 0.03
assert np.all(transmission < 1 + 1e-3)
assert 1 < tunnel_factor < tunnel_bound
log_thermal_tunnel = -two_action(kT) / np.log(10)
Tc_narrow = 2 * Tc
bound_narrow = T / (T - Tc_narrow)

# Lateral confinement: full periodic potential against the harmonic formula
carbon_extra_eV = 20.0
U0 = carbon_extra_eV / 4.5
g = 4 * np.pi / (np.sqrt(3) * lattice)
kappa = 1.5 * g**2 * U0 * eV
lateral = 2 * np.pi * kT / (kappa * hexagon)
u, v = np.meshgrid(np.arange(800) / 800, np.arange(800) / 800)
sum_cos = (np.cos(2 * np.pi * u) + np.cos(2 * np.pi * v)
           + np.cos(2 * np.pi * (u + v)))
lateral_full = np.mean(np.exp(-U0 * (3 - sum_cos) / kT_eV))
assert abs(lateral_full / lateral - 1) < 0.01

# End-on alignment: average over the sphere against kT/(2W)
W_eV = 5.0
alignment = kT_eV / (2 * W_eV)
alignment_full = quad(lambda c: np.exp(-W_eV * (1 - c * c) / kT_eV), 0, 1,
                      points=[0.9, 0.98])[0]
assert abs(alignment_full / alignment - 1) < 0.01

# Zero-point motion of the two lateral and the two turning modes at the saddle
u_lat = hbar * np.sqrt(kappa / m) / kT
u_rot = hbar * np.sqrt(2 * W_eV * eV / (m * bond**2 / 4)) / kT
zero_point = 1.0
for uu in (u_lat, u_rot):
    factor = (uu / 2) / np.sinh(uu / 2)
    level_sum = uu * np.sum(np.exp(-uu * (np.arange(200) + 0.5)))
    assert abs(level_sum / factor - 1) < 1e-9
    zero_point *= factor**2
refined_cm2 = rate_cm2 * lateral * alignment * zero_point * tunnel_factor

# Other neglected effects. The estimate for a lower barrier keeps the tunnelling
# bound of E_b, which is slightly larger than the lower barrier's own at equal a.
# The open pore's area is the area free to the molecule's centre.
softening = 2.0**18
error_1eV = np.exp(1 / kT_eV)
pore_nm2 = 0.1
pore_rate = J * pore_nm2 * 1e-18
worst_count = earth_count * softening * tunnel_bound
weak_barrier_cm2 = rate_cm2 * error_1eV * softening * tunnel_bound
assert worst_count < 1e-10
assert weak_barrier_cm2 * year < 1e-10
assert pore_rate > 1e50 * rate_cm2

print(f"temperature: {T:.0f} K; pressure: {pressure_torr:.0f} Torr")
print(f"mass of O2: {mass_u:.3f} u = {m:.4e} kg")
print(f"barrier E_b: {barrier_eV:.1f} eV")
print(f"thermal energy kT: {kT_eV:.5f} eV")
print(f"E_b/kT: {Eb/kT:.2f}")
print(f"Boltzmann factor exp(-E_b/kT): {boltz:.2e}")
print(f"impinging flux J: {J*cm2:.3e} per cm^2 per s")
print(f"frequency nu of held molecule: {nu:.1e} Hz")
print(f"passage rate, held molecule: {held_rate:.2e} per s")
print(f"mean wait, held molecule: {1/held_rate:.2e} s")
print(f"lattice constant: {lattice*1e9:.3f} nm")
print(f"hexagon area: {hexagon*1e18:.4f} nm^2")
print(f"hits on one hexagon: {hits_hexagon:.2e} per s")
print(f"passage bound, one hexagon: {rate_hexagon:.2e} per s")
print(f"passage bound, 1 cm^2: {rate_cm2:.2e} per s")
print(f"mean wait at that bound, 1 cm^2: {1/rate_cm2:.2e} s")
print(f"Earth's surface (rough): {earth_cm2:.0e} cm^2")
print(f"age of universe (rough): {universe_s:.0e} s")
print(f"bound on expected passages, that area and time: {earth_count:.1e}")
print(f"one year: {year:.3e} s")
print(f"barrier for one passage per cm^2 per year: {E_one:.2f} eV")
print(f"margin of E_b above it: {barrier_eV-E_one:.2f} eV")
print(f"temperature for one per cm^2 per year at E_b: {T_one:.0f} K")
print(f"passage bound at 600 K, 1 cm^2: {rate_600:.1e} per s")
print(f"trajectory test: passed fraction {passed:.4f}")
print(f"trajectory test: plane average {plane_average:.4f}")
print(f"trajectory test: sampling error {sampling_error:.4f}")
print(f"trajectory test: exp(-lowest barrier/kT) {np.exp(-top):.4f}")
print(f"barrier length a: {a*1e9:.2f} nm")
print(f"barrier-top quantum hbar omega: {hbar*omega/eV:.4f} eV")
print(f"crossover temperature T_c: {Tc:.1f} K")
print(f"tunnelling factor, wave equation: {tunnel_factor:.3f}")
print(f"tunnelling factor, bound T/(T-T_c): {tunnel_bound:.3f}")
print(f"log10 of tunnelling probability at E = kT: {log_thermal_tunnel:.0f}")
print(f"a = {a*0.5e9:.2f} nm: T_c {Tc_narrow:.1f} K, bound {bound_narrow:.2f}")
print(f"extra energy at a carbon atom: {carbon_extra_eV:.0f} eV")
print(f"lateral stiffness kappa: {kappa/eV*1e-18:.0f} eV/nm^2")
print(f"lateral confinement factor: {lateral:.2e}")
print(f"broadside energy W: {W_eV:.1f} eV")
print(f"alignment factor: {alignment:.2e}")
print(f"O2 bond length: {bond*1e9:.3f} nm")
print(f"lateral quantum at saddle: {u_lat*kT_eV:.3f} eV")
print(f"turning quantum at saddle: {u_rot*kT_eV:.3f} eV")
print(f"zero-point factor, four modes: {zero_point:.2f}")
print(f"refined model rate, 1 cm^2: {refined_cm2:.1e} per s")
print(f"ring softening factor 2^18: {softening:.1e}")
print(f"factor for a barrier lower by 1 eV: {error_1eV:.1e}")
print(f"Earth-sized count with softening, tunnelling: {worst_count:.1e}")
print(f"4 eV, softening, tunnelling: {weak_barrier_cm2:.1e} per cm^2 per s")
print(f"open pore area: {pore_nm2:.1f} nm^2")
print(f"rate through one open pore: {pore_rate:.1e} per s")
print(f"open pore / perfect 1 cm^2: {pore_rate/rate_cm2:.1e}")
print("all assertions hold")
```

Output:

```
temperature: 300 K; pressure: 760 Torr
mass of O2: 31.998 u = 5.3134e-26 kg
barrier E_b: 5.0 eV
thermal energy kT: 0.02585 eV
E_b/kT: 193.41
Boltzmann factor exp(-E_b/kT): 1.01e-84
impinging flux J: 2.725e+23 per cm^2 per s
frequency nu of held molecule: 1.0e+12 Hz
passage rate, held molecule: 1.01e-72 per s
mean wait, held molecule: 9.92e+71 s
lattice constant: 0.246 nm
hexagon area: 0.0524 nm^2
hits on one hexagon: 1.43e+08 per s
passage bound, one hexagon: 1.44e-76 per s
passage bound, 1 cm^2: 2.75e-61 per s
mean wait at that bound, 1 cm^2: 3.64e+60 s
Earth's surface (rough): 5e+18 cm^2
age of universe (rough): 4e+17 s
bound on expected passages, that area and time: 5.5e-25
one year: 3.154e+07 s
barrier for one passage per cm^2 per year: 1.84 eV
margin of E_b above it: 3.16 eV
temperature for one per cm^2 per year at E_b: 820 K
passage bound at 600 K, 1 cm^2: 1.9e-19 per s
trajectory test: passed fraction 0.0631
trajectory test: plane average 0.0630
trajectory test: sampling error 0.0017
trajectory test: exp(-lowest barrier/kT) 0.1353
barrier length a: 0.10 nm
barrier-top quantum hbar omega: 0.0361 eV
crossover temperature T_c: 66.8 K
tunnelling factor, wave equation: 1.087
tunnelling factor, bound T/(T-T_c): 1.286
log10 of tunnelling probability at E = kT: -701
a = 0.05 nm: T_c 133.5 K, bound 1.80
extra energy at a carbon atom: 20 eV
lateral stiffness kappa: 5799 eV/nm^2
lateral confinement factor: 5.34e-04
broadside energy W: 5.0 eV
alignment factor: 2.59e-03
O2 bond length: 0.121 nm
lateral quantum at saddle: 0.087 eV
turning quantum at saddle: 0.060 eV
zero-point factor, four modes: 0.27
refined model rate, 1 cm^2: 1.1e-67 per s
ring softening factor 2^18: 2.6e+05
factor for a barrier lower by 1 eV: 6.3e+16
Earth-sized count with softening, tunnelling: 1.9e-19
4 eV, softening, tunnelling: 5.8e-39 per cm^2 per s
open pore area: 0.1 nm^2
rate through one open pore: 2.7e+08 per s
open pore / perfect 1 cm^2: 9.9e+68
all assertions hold
```
